\section*{A Silicon-Vacancy Emission Sideband by Fourier Transform, with Error Analysis}

\section{A norm of one and a wrong mean}

A model emission spectrum of the silicon vacancy in 4H silicon carbide is computed by fast Fourier transform on an energy window of 256 meV. Its area, zero-phonon line included, is 1.000000. Its mean phonon energy is 18.85 meV, whereas the model's value is 102.20 meV. With the energy step held at 0.25 meV and the temperature at 5 K, widening the window gives
\begin{center}
\begin{tabular}{rrr}
window (meV) & norm & mean (meV)\\
256 & 1.000000 & 18.85\\
512 & 1.000000 & 78.42\\
1024 & 1.000000 & 101.98\\
2048 & 1.000000 & 102.20
\end{tabular}
\end{center}
The norm does not respond to an error that removes four fifths of the mean. The reason lies in the structure of the generating function.

\section{The generating function}

Let the centre emit from one electronic state to another with a transition dipole independent of the nuclear positions. The lattice is harmonic; each mode has the same energy and axis in both states, and its minimum is shifted. Before emission the lattice is in thermal equilibrium in the excited state. The lattice Hamiltonians $H_e$ (excited) and $H_g$ (ground) are each measured from their own lowest level. A transition from level $i$ of $H_e$ to level $f$ of $H_g$ emits a photon of energy $h\nu=E_{\rm ZPL}+E_i-E_f$, so the energy left in the lattice is
\begin{equation}
E=E_{\rm ZPL}-h\nu=E_f-E_i .
\end{equation}
Positive $E$ lies on the red side of the zero-phonon line. With thermal probabilities $p_i$, the golden rule gives the emission function
\begin{equation}
A(E)=\sum_{i,f}p_i|\langle f|i\rangle|^2\,\delta(E-E_f+E_i).
\end{equation}
Its area is one because the states $f$ are complete. Let $\tau=t/\hbar$, an inverse energy. Then
\begin{align}
G(\tau)&=\int A(E)\,e^{-iE\tau}dE
=\sum_{i,f}p_i\,e^{iE_i\tau}\langle i|f\rangle e^{-iE_f\tau}\langle f|i\rangle\nonumber\\
&=\mathrm{Tr}\left[\rho_e\,e^{iH_e\tau}e^{-iH_g\tau}\right],\\
A(E)&=\frac1{2\pi}\int G(\tau)\,e^{iE\tau}d\tau .
\end{align}

\subsection{One mode}

For a mode of energy $\varepsilon$ write $H_e=\varepsilon b^\dagger b$ and $H_g=\varepsilon(b^\dagger-\sqrt s)(b-\sqrt s)$. Since $b=(q+ip)/\sqrt2$, the minima differ by $\Delta q=\sqrt{2s}$, and the Huang-Rhys factor is $s=(\Delta q)^2/2$. The operator $D=\exp[\sqrt s(b^\dagger-b)]$ shifts $b$: because $[b^\dagger-b,b]=-1$, one has $DbD^\dagger=b-\sqrt s$, hence $H_g=DH_eD^\dagger$. With $z=e^{-i\varepsilon\tau}$,
\begin{equation}
e^{iH_e\tau}e^{-iH_g\tau}
=\left(e^{iH_e\tau}De^{-iH_e\tau}\right)D^\dagger=e^Xe^Y,
\end{equation}
where $X=\sqrt s(b^\dagger z^*-bz)$ and $Y=-\sqrt s(b^\dagger-b)$. Their commutator is a number,
\begin{equation}
[X,Y]=-s\left(-z^*[b^\dagger,b]-z[b,b^\dagger]\right)=s(z-z^*),
\end{equation}
so $e^Xe^Y=e^{X+Y}e^{s(z-z^*)/2}$. The sum is $X+Y=\alpha b^\dagger-\alpha^*b$ with $\alpha=\sqrt s(z^*-1)$. It is linear in coordinate and momentum, which are Gaussian in a thermal oscillator state. Its exponential therefore averages to $\exp[\langle(X+Y)^2\rangle/2]=\exp[-|\alpha|^2(n+\tfrac12)]$, where $n=1/(e^{\varepsilon/kT}-1)$. Using $|\alpha|^2=s(2-z-z^*)$,
\begin{align}
\ln G&=\tfrac s2(z-z^*)+s(n+\tfrac12)(z+z^*-2)\nonumber\\
&=s\left[(n+1)(z-1)+n(z^*-1)\right].
\end{align}
The first term creates phonons and the second absorbs them. At zero temperature, expanding $e^{sz}$ gives lines at $E=m\varepsilon$ with weights $e^{-s}s^m/m!$. They lie at positive $E$, which confirms the sign convention.

The trace was also evaluated with matrices of 90 oscillator levels for $s=0.8$, $\varepsilon=40$ meV and 300 K, at $\tau=0.01$, 0.037, 0.09 and 0.2 meV$^{-1}$. The largest difference from the formula was $2.8\times10^{-16}$.

\subsection{Many modes}

Independent modes multiply $G$, so their exponents add. With $S(\varepsilon)=\sum_k s_k\delta(\varepsilon-\varepsilon_k)$, replaced by a smooth density for a crystal,
\begin{equation}
\ln G=\int_0^\infty S(\varepsilon)\left[(n+1)(e^{-i\varepsilon\tau}-1)+n(e^{i\varepsilon\tau}-1)\right]d\varepsilon .
\label{eq:lnG}
\end{equation}
It is convenient to put creation at positive and absorption at negative energy in one function,
\begin{equation}
F(E)=\frac{S(|E|)}{|1-e^{-E/kT}|},\qquad
\tilde F(\tau)=\int F(E)e^{-iE\tau}dE .
\end{equation}
For $E>0$ this is $S(n+1)$, and at $-E$ it is $Sn$. Thus $G=\exp[\tilde F(\tau)-\tilde F(0)]$.

Let $S$ start linearly at the origin. Then $F(0)=kT\,S'(0)$ is finite, $F$ is integrable, and $\tilde F(\tau)\to0$ at long times. The generating function tends to the constant
\begin{equation}
w=e^{-\tilde F(0)},\qquad \tilde F(0)=\int_0^\infty S(2n+1)\,d\varepsilon,
\end{equation}
whose transform is the zero-phonon line $w\,\delta(E)$. If $S$ tended to a nonzero constant at the origin, $F$ would behave as $1/|E|$ at finite temperature, $\tilde F(0)$ would diverge, and the line would have no weight. The remainder is the sideband,
\begin{equation}
B(E)=\frac w{2\pi}\int\left(e^{\tilde F(\tau)}-1\right)e^{iE\tau}d\tau .
\label{eq:B}
\end{equation}
Expanding the exponential shows that $B$ is $w$ times the sum of the $m$-fold convolutions of $F$, each divided by $m!$.

\section{What the moments can detect}

Expand Eq.~(\ref{eq:lnG}) in powers of $-i\tau$. The coefficient of $(-i\tau)^m/m!$ is the cumulant
\begin{equation}
\kappa_m=\int_0^\infty\varepsilon^mS(\varepsilon)\left[(n+1)+(-1)^mn\right]d\varepsilon .
\end{equation}
For odd $m$ the Bose number cancels; for even $m$ the bracket is $2n+1$. The mean is
\begin{equation}
\langle E\rangle=\kappa_1=\int_0^\infty\varepsilon S(\varepsilon)\,d\varepsilon=\lambda,
\end{equation}
independent of temperature in this linear model. Physically, $H_g-H_e=\varepsilon s-\varepsilon\sqrt s(b+b^\dagger)$ for each mode, and the linear term averages to zero in thermal equilibrium. The mean is a net energy: absorbed phonons count negatively. It includes the zero-phonon line, which contributes area but no energy.

The mean therefore cannot reveal a wrong temperature. The variance $\sigma^2=\kappa_2$ can, once $kT$ reaches the energies that carry $\varepsilon^2S$. For the density used below, $\sigma$ stays at 78.71 meV from 0 to 20 K while $w$ falls from 8.21\% to 7.90\%, so at low temperature the line weight is the sensitive quantity. Where $kT$ exceeds all phonon energies, $2n+1\simeq2kT/\varepsilon$ and $\sigma^2\simeq2kT\lambda$.

\section{The discrete transform and its errors}

Take $N$ energies $E_k=k\Delta$, with the upper half of the indices standing for negative energies. The window is $\Omega=N\Delta$, and $\tau_j=2\pi j/\Omega$. Replacing integrals by sums gives
\begin{align}
\tilde F_j&=\Delta\sum_kF(E_k)\,e^{-2\pi ijk/N},\\
B_k&=\frac1{2\pi}\frac{2\pi}{N\Delta}\sum_jw\left(e^{\tilde F_j}-1\right)e^{2\pi ijk/N}.
\end{align}
The second line is the standard inverse transform, which contains $1/N$, divided by $\Delta$. The zero-phonon constant has been removed before transforming; otherwise it would appear as a spike of height $w/\Delta$ in one bin.

\subsection{The norm is an identity}

Summing $B_k$ over $k$ leaves the term $j=0$:
\begin{equation}
\Delta\sum_kB_k=w\left(e^{\tilde F_0}-1\right)=1-w,
\end{equation}
if $w=e^{-\tilde F_0}$ uses the same discrete sum. Adding the line gives one for any window and any sampled $F$. This explains the middle column of the opening table. When the sideband keeps the discrete $w$ and only the weight of the added line comes from a separate integration, the norm departs from one by $w$ times the relative error of the discrete $w$. It then responds to sampling, but weakly where the line is weak: for the density used below at 300 K and a step of 20 meV, the discrete $w$ is 13.5\% too small and the norm is 1.0002. It still cannot detect wrap-around.

\subsection{Wrap-around}

A discrete product in time is a circular convolution in energy. Weight at $E$ beyond $\Omega/2$ reappears at $E-r\Omega$, with integer $r$ chosen to bring it into the window. If $P_r$ is the weight moved by $r$ windows, the computed mean is
\begin{equation}
\langle E\rangle_\Omega=\lambda-\Omega\sum_r rP_r .
\label{eq:wrap}
\end{equation}
For the 512 meV window the sum is $(102.20-78.42)/512=0.046$, so about 4.6\% of the emission leaves more than 256 meV in the lattice. For 1024 meV it is $2\times10^{-4}$. For 256 meV it is 0.33, although the window does contain the whole one-phonon density, which ends at 120 meV. Containing $S$ is not enough; the window must contain the multiphonon tail.

A sufficient window can be found beforehand at zero temperature. For $\theta>0$, the probability of $E\ge X$ is at most $e^{-\theta X}\langle e^{\theta E}\rangle$. Setting $-i\tau=\theta$ in Eq.~(\ref{eq:lnG}) gives $\ln\langle e^{\theta E}\rangle=\int S(e^{\theta\varepsilon}-1)d\varepsilon$. If no phonon exceeds $\varepsilon_m$, convexity gives $e^{\theta\varepsilon}-1\le(\varepsilon/\varepsilon_m)(e^{\theta\varepsilon_m}-1)$. Hence
\begin{equation}
\ln P(E\ge X)\le-\theta X+\frac\lambda{\varepsilon_m}\left(e^{\theta\varepsilon_m}-1\right).
\end{equation}
The right side is smallest at $e^{\theta\varepsilon_m}=X/\lambda$, for $X>\lambda$:
\begin{equation}
P(E\ge X)\le\exp\left[\frac{X-\lambda}{\varepsilon_m}-\frac X{\varepsilon_m}\ln\frac X\lambda\right].
\end{equation}
With $\lambda=102.2$ meV, $\varepsilon_m=120$ meV and $X=1638.4$ meV, the exponent is $12.80-37.88=-25.08$, and the bound is $1.3\times10^{-11}$. A window of 3276.8 meV is thus ample at zero temperature; the same inequality with the full exponent of Eq.~(\ref{eq:lnG}) at 300 K, minimized numerically over $\theta$, gives $3\times10^{-17}$. At $X=512$ meV the bound is 0.03, far above the $2\times10^{-4}$ found at 5 K: it is safe but loose.

\subsection{Sampling}

At zero temperature $F$ has a corner at the origin. If $S$ joins zero with zero slope at its other edges, the trapezoidal rule gives
\begin{equation}
\Delta\sum_{k>0}S(E_k)=\int_0^\infty S\,d\varepsilon-\frac{\Delta^2}{12}S'(0)+\cdots .
\end{equation}
The relative error of $w$ is then $+\Delta^2S'(0)/12$ to leading order. In the first moment the function is $\varepsilon S$, whose slope at the origin is zero, so this error is absent. At finite temperature this corner is rounded over an energy $kT$. A step smaller than $kT$ removes the zero-temperature error of $w$. For a step well above $kT$ the sampled point at the origin adds $\Delta\,kT\,S'(0)$ to the sum, while the exact thermal increase is $\pi^2(kT)^2S'(0)/3$; the error is then the zero-temperature estimate times $1-12kT/\Delta+4\pi^2(kT/\Delta)^2$. This factor is 0.26 at $\Delta=12\,kT$, 0.56 at $23\,kT$ and 0.90 at $116\,kT$, so the zero-temperature error returns only slowly. A weaker corner remains, since $F\simeq kT[S'(0)+S''(0)|E|/2]+S'(0)E/2$ near the origin. Its slope jump $kT\,S''(0)$ gives $w$ a relative error $\Delta^2kT\,S''(0)/12$. For the density used below, $S''(0)=-4S'(0)/(80\,\mathrm{meV})$, so this error has the opposite sign and is 0.02 times the zero-temperature estimate at 5 K and 1.3 times it at 300 K. The step must resolve $kT$ if the shape of the sideband next to the line is wanted.

\section{The silicon-vacancy example}

The zero-phonon line is set at 1440 meV, or 861.0 nm, roughly the V1 line of the negative silicon vacancy in 4H-SiC. The model density has two parts. With $x=\varepsilon/80$ meV between 0 and 1, and $y=(\varepsilon-92\,\mathrm{meV})/28$ meV between 0 and 1,
\begin{equation}
S(\varepsilon)=\frac{12(2.2)}{80\,\mathrm{meV}}x(1-x)^2
+\frac{30(0.3)}{28\,\mathrm{meV}}y^2(1-y)^2 .
\end{equation}
Each term is absent outside its range. Since $\int_0^1x(1-x)^2dx=1/12$ and $\int_0^1y^2(1-y)^2dy=1/30$, the parts integrate to 2.2 and 0.3. The mean of $x$ is $12/30=2/5$, that of $y$ is $1/2$, and
\begin{equation}
\lambda=2.2(32)+0.3(106)=70.4+31.8=102.2\ \mathrm{meV}.
\end{equation}

The transform uses $\Delta=0.05$ meV and $N=65536$. The time step is $h/\Omega=1.262$ fs and the full time span $h/\Delta=82.7$ ps. Here $S'(0)=26.4/80^2=0.0041$ meV$^{-2}$, so the estimated zero-temperature sampling error of $w$ is $9\times10^{-7}$ relative to $w$. The results are
\begin{center}
\begin{tabular}{lrr}
 & 5 K & 300 K\\
$kT$ (meV) & 0.431 & 25.852\\
$\tilde F(0)$ & 2.5025 & 6.4327\\
$w$ (\%) & 8.188 & 0.161\\
mean (meV) & 102.20 & 102.20\\
$\sigma$ (meV) & 78.71 & 88.96
\end{tabular}
\end{center}
With the weight of the added line taken from adaptive quadrature of $S(2n+1)$ and the discrete $w$ kept in the sideband, the norm is 1.0000000 at both temperatures. The mean stays fixed while the line weight falls about fiftyfold. At 300 K the classical width $\sqrt{2kT\lambda}$ would be 73 meV, below the computed 89 meV: much of the density lies at phonon energies above $kT$, where zero-point motion matters.

Some values of the sideband at 5 K are
\begin{center}
\begin{tabular}{lrrrrrrr}
$E$ (meV) & 10 & 40 & 60 & 80 & 106 & 140 & 200\\
$B$ (eV$^{-1}$) & 2.68 & 5.92 & 5.70 & 4.76 & 5.37 & 3.60 & 1.77
\end{tabular}
\end{center}
At 10 meV the one-phonon term $wS$ is 2.59 eV$^{-1}$, nearly the whole value. At 40 meV it is 3.38 eV$^{-1}$, or 57\%. Multiphonon terms thus move the maximum to 46.8 meV, although the acoustic density peaks at $80/3=26.7$ meV. At 106 meV one optical phonon supplies 1.64 eV$^{-1}$. Without it the value would be 3.73 eV$^{-1}$, between those at 80 and 140 meV, so the rise at 106 meV is the one-phonon optical feature.

\subsection{A solution without Fourier transforms}

At zero temperature, differentiating $G$ gives
\begin{equation}
i\frac{dG}{d\tau}=G(\tau)\int_0^\infty\varepsilon S(\varepsilon)e^{-i\varepsilon\tau}d\varepsilon .
\end{equation}
The left side is the transform of $EA(E)$, and the product on the right is that of a convolution. Inserting $A=w\delta+B$ and using $E\delta(E)=0$,
\begin{equation}
EB(E)=wES(E)+\int_0^E\varepsilon S(\varepsilon)B(E-\varepsilon)d\varepsilon .
\end{equation}
In the trapezoidal rule both endpoint terms vanish, since $\varepsilon S=0$ at $\varepsilon=0$ and $B(0)=0$. Each new $B$ therefore follows from earlier values. Marching from 0 to 800 meV in steps of 0.5 meV gives a largest difference from the Fourier result of $8.6\times10^{-5}$, relative to the sideband maximum. This tests the shape, which the first moments do not determine.

At finite temperature another test is available. From $F(-E)=e^{-E/kT}F(E)$, every convolution inherits the same factor because energies add, so $B(-E)=e^{-E/kT}B(E)$. At 300 K the computed sideband satisfies this within a relative $10^{-6}$ at ten energies from 10 to 100 meV. Like the norm, the relation is inherited from the sampled $F$: it can expose wrap-around or a wrong thermal factor, but not a coarse step. With a step of 20 meV it still holds to rounding error while $w$ is 13.5\% too small. For wrap-around it is less sensitive than the mean: with a window of 1024 meV at 300 K it is violated by only $2\times10^{-6}$ at these energies while the mean is 0.36 meV too low.

\section{From the emission function to photons}

At constant refractive index, the spontaneous photon rate per unit energy is proportional to $(h\nu)^3A$. A measured spectrum of photon counts per unit energy must be divided by $(h\nu)^3$ before its mean is compared with $\lambda$. Counts per unit wavelength carry a further factor $(h\nu)^2$ and a power spectrum a further factor $h\nu$; leaving these in would give 93.2 and 97.6 meV for the model's 102.2 meV at 5 K. Let $c=E_{\rm ZPL}-\lambda=1337.8$ meV. The deviation of $h\nu$ from $c$ has zero mean, variance $\sigma^2$ and third moment $-\kappa_3$, hence
\begin{equation}
\langle(h\nu)^3\rangle=c^3+3c\sigma^2-\kappa_3 .
\end{equation}
The zero-phonon share of photons is $wE_{\rm ZPL}^3/\langle(h\nu)^3\rangle=10.11\%$, against $w=8.19\%$. Taking $-\ln0.1011=2.29$ as the Huang-Rhys factor would underestimate the model's 2.50. The mean photon energy is 1350.8 meV; without removing the cubic factor one would infer 89.2 meV instead of 102.2 meV for $\lambda$. The sideband maximum in the photon spectrum is at 1396.3 meV.

\section{The real centre}

The line position, the phonon limit near 120 meV and a zero-phonon share near one tenth are rough values typical of V1. The smooth density is a model: it has none of the sharp structure of a calculated phonon spectrum, and its sideband is not a measured line shape.

The assumption of a single excited state fails at room temperature. An orbital doublet lies roughly 4 meV higher. Its thermal population relative to the singlet is $2e^{-4\,\mathrm{meV}/kT}$, which puts a fraction $1.9\times10^{-4}$ in the doublet at 5 K but 63\% at 300 K. The 300 K column therefore illustrates the single-state model and does not predict the V1 spectrum.

Vibrations can also mix the states at low temperature. As an estimate, the singlet was coupled to each doublet component by a separate mode, both modes having energy $\varepsilon=\lambda/2.5=40.88$ meV, through $\sqrt{s'}\,\varepsilon(b+b^\dagger)$ with an assumed $s'=0.05$. Diagonalization with ten levels per mode gives 7.2\% doublet character in the lowest state. Its zero-phonon singlet weight is 0.926, a reduction of the line by about 7\% if the dipoles are equally strong and the other modes shift equally in all three states. Here 4 meV was taken as the gap before coupling, and the coupling widens it to 5.3 meV; a bare gap of 2.5 meV restores 4 meV and gives 7.6\% and 0.922. Coupling of the same modes within the doublet is left out; in the form invariant under the threefold axis, at equal strength and a bare gap of 4 meV, it gives 8.7\% and 0.911, but it also narrows the gap to 1.7 meV, so that case no longer matches the 4 meV splitting. The true coupling may differ.

Unequal mode energies act on the line too. For one effective mode with $s=2.5$ whose excited-state energy is $r$ times the ground-state one, completing the square in the overlap of the two Gaussian ground states gives
\begin{equation}
w_r=\frac{2\sqrt r}{1+r}\exp\left(-\frac{2sr}{1+r}\right).
\end{equation}
At fixed displacement and $r=0.95$ this is 8.75\%, against 8.21\% at $r=1$ and zero temperature; the mean changes by 0.03 meV. Without local-field corrections, the photon rate is also proportional to the refractive index. If the index falls by an assumed 1\%, an upper estimate for 4H-SiC in this range, from the zero-phonon line to 200 meV below it, the mean photon energy rises by 0.26 meV. For these assumed sizes, electronic mixing and mode softening matter far more to the line weight than the numerical errors do.
